\section*{Saturation and power broadening in laser-induced fluorescence}

\subsection*{1. Premises and conventions}

A pulsed laser pumps molecules from a lower level 1 to an upper level 2. Fluorescence from level 2 measures the density of molecules. Two questions are answered: how the upper-state density depends on laser power, and how wide the signal is when the laser is tuned across the line.

Notation:
\begin{itemize}
\item $n_1,n_2$: number densities in levels 1 and 2; $N=n_1+n_2$.
\item $g_1,g_2$: degeneracies; $r=g_1/g_2$.
\item $W$: upward pumping rate per molecule in level 1.
\item $A$: spontaneous emission rate $2\to1$; $Q$: collisional quenching rate $2\to1$; $G=A+Q$.
\item $\nu$: frequency in cycles per second; $\nu_0$: line centre; $\nu_L$: centre of the laser spectrum; $\delta=\nu_L-\nu_0$: detuning; $\lambda=c/\nu_0$.
\item All widths are full widths at half maximum in $\nu$.
\end{itemize}

Premises:
\begin{enumerate}
\item The system is closed. Every molecule that leaves level 2 arrives in level 1, and no molecule enters or leaves the pair during the pulse and the detection gate.
\item The laser is the sole cause of upward transitions.
\item Optical coherence between the levels decays fast compared with the change of the populations, so the populations obey rate equations.
\item The sublevels of each level stay equally populated.
\item The laser pulse is rectangular in time, with duration $\tau$, and uniform over the beam area $s$. The gas is optically thin for the laser and for the fluorescence.
\item The absorption line and the laser spectrum are Lorentzian, with widths $\Delta_a$ and $\Delta_L$ that are small compared with $\nu_0$.
\item The molecules are at rest. Section 7 removes this premise.
\end{enumerate}

\subsection*{2. Upward and downward stimulated rates}

The laser drives both directions. The ratio of the two rates follows from thermal equilibrium.

Let isotropic radiation of spectral energy density $\rho$ act on the two levels. Absorption has the rate $B_{12}\rho$ per molecule in level 1, and stimulated emission the rate $B_{21}\rho$ per molecule in level 2. In equilibrium at temperature $T$, absorption balances emission:
\begin{equation}
n_1B_{12}\rho=n_2\,(A+B_{21}\rho).
\end{equation}
The Boltzmann law gives
\begin{equation}
\frac{n_2}{n_1}=\frac{g_2}{g_1}\,e^{-h\nu_0/k_BT}.
\end{equation}
Divide the balance by $n_1\rho$ and let $T\to\infty$. Then $\rho\to\infty$, the term $A/\rho$ vanishes, and the exponential tends to 1. What remains is
\begin{equation}
B_{12}=\frac{g_2}{g_1}B_{21},\qquad\text{so}\qquad B_{21}=rB_{12}.
\end{equation}
The coefficients do not depend on $T$, so this relation holds at every temperature.

Insert it into the balance and solve for $\rho$:
\begin{equation}
\rho=\frac{A/B_{21}}{e^{h\nu_0/k_BT}-1}.
\end{equation}
Planck's law for radiation in vacuum reads
\begin{equation}
\rho=\frac{8\pi h\nu_0^3}{c^3}\,\frac{1}{e^{h\nu_0/k_BT}-1}.
\end{equation}
Comparison gives
\begin{equation}
\frac{A}{B_{21}}=\frac{8\pi h\nu_0^3}{c^3}.
\end{equation}

The laser is a beam, not isotropic radiation. Equally populated sublevels form an isotropic ensemble, so the rate does not depend on the direction or the polarisation of the light. The same coefficients therefore apply to the beam.

Now change from energy density to photon flux. A beam with spectral photon flux $\Phi_\nu$ (photons per area, time and frequency) has $\rho=h\nu_0\Phi_\nu/c$. Define the integrated cross section $\sigma_I$ by $B_{12}\rho=\sigma_I\Phi_\nu$. Then
\begin{equation}
\sigma_I=\frac{h\nu_0}{c}B_{12}
=\frac{h\nu_0}{c}\,\frac1r\,\frac{c^3A}{8\pi h\nu_0^3}
=\frac{A\lambda^2}{8\pi r}.
\end{equation}
Its unit is area times frequency.

Result of this section: if the laser pumps upward at the rate $W$ per lower-state molecule, it drives downward at the rate $rW$ per upper-state molecule.

\subsection*{3. The pumping profile}

A normalised Lorentzian of width $\Delta$ is
\begin{equation}
L_\Delta(\nu)=\frac{2}{\pi\Delta}\,\frac{1}{1+(2\nu/\Delta)^2},
\qquad \int_{-\infty}^{\infty}L_\Delta\,d\nu=1.
\end{equation}
The absorption cross section is $\sigma_IL_{\Delta_a}(\nu-\nu_0)$. The laser has total photon flux $\Phi$ and spectral flux $\Phi L_{\Delta_L}(\nu-\nu_L)$. The pumping rate sums over all frequencies:
\begin{equation}
W(\delta)=\sigma_I\Phi\int_{-\infty}^{\infty}
L_{\Delta_a}(\nu-\nu_0)\,L_{\Delta_L}(\nu-\nu_L)\,d\nu .
\end{equation}
Because $L$ is an even function, this integral is the convolution of the two profiles, taken at $\delta$. It is found with the Fourier representation
\begin{equation}
\int_{-\infty}^{\infty}e^{-\pi\Delta|t|}e^{2\pi i\nu t}\,dt
=\frac{2\pi\Delta}{(\pi\Delta)^2+(2\pi\nu)^2}=L_\Delta(\nu).
\end{equation}
Each profile thus has the transform $e^{-\pi\Delta|t|}$. A convolution becomes a product of transforms:
\begin{equation}
e^{-\pi\Delta_a|t|}\,e^{-\pi\Delta_L|t|}=e^{-\pi(\Delta_a+\Delta_L)|t|}.
\end{equation}
This is the transform of a Lorentzian whose width is the sum. With $\Delta=\Delta_a+\Delta_L$,
\begin{equation}
W(\delta)=\frac{W_0}{1+x^2},\qquad x=\frac{2\delta}{\Delta},\qquad
W_0=\frac{2\sigma_I\Phi}{\pi\Delta}.
\end{equation}
A pulse of energy $E$ contains $E\lambda/(hc)$ photons, hence
\begin{equation}
\Phi=\frac{E\lambda}{hc\,s\,\tau}.
\end{equation}
The peak rate $W_0$ is proportional to $E$ at fixed $s$, $\tau$ and $\Delta$.

\subsection*{4. Upper-state density at fixed detuning}

Level 2 gains $Wn_1$. It loses $rWn_2$ by stimulated emission and $Gn_2$ by spontaneous emission and quenching:
\begin{equation}
\frac{dn_2}{dt}=Wn_1-(rW+G)\,n_2 .
\end{equation}
Closure gives $n_1=N-n_2$ with constant $N$. Therefore
\begin{equation}
\frac{dn_2}{dt}=WN-Kn_2,\qquad K=W(1+r)+G .
\end{equation}
The pulse starts at $t=0$ with $n_2=0$. During the pulse $W$ is constant, and the linear equation has the solution
\begin{equation}
n_2(t)=\frac{WN}{K}\left(1-e^{-Kt}\right).
\end{equation}
Check: at $t=0$ it vanishes. Its derivative is $WNe^{-Kt}$, which equals $WN-Kn_2$.

The exponential dies out at the rate $K$. The steady state is
\begin{equation}
\boxed{\;\frac{n_2}{N}=\frac{W}{W(1+g_1/g_2)+G}\;}
\end{equation}
At the end of the pulse the density falls short of this value by the relative amount $e^{-K\tau}$. Since $K\ge G$, the shortfall is at most $e^{-G\tau}$ at every detuning and every power. From here on $G\tau\gg1$ is a premise, and the steady state is used at $t=\tau$.

\paragraph{Saturation parameter.} Define
\begin{equation}
S=\frac{W(1+g_1/g_2)}{G}.
\end{equation}
Divide numerator and denominator of the steady state by $G$ and substitute $W/G=S/(1+r)$:
\begin{equation}
\frac{n_2}{N}=\frac{1}{1+r}\,\frac{S}{1+S}=\frac{g_2}{g_1+g_2}\,\frac{S}{1+S}.
\end{equation}
Consequences:
\begin{itemize}
\item For $S\ll1$ the density is $n_2=NW/G$, linear in laser power and dependent on quenching through $G$.
\item For $S\to\infty$ it tends to $Ng_2/(g_1+g_2)$. Power and quenching drop out. The ratio $n_2/n_1$ is then $g_2/g_1$, which means equal population of all sublevels.
\item At $S=1$ it is half the limiting value.
\end{itemize}
The logarithmic slope against power shows the degree of saturation:
\begin{equation}
\frac{d\ln n_2}{d\ln W}=1-\frac{W(1+r)}{K}=\frac{G}{K}=\frac{1}{1+S}.
\end{equation}
The reciprocal of the steady state is linear in $1/W$:
\begin{equation}
\frac{1}{n_2}=\frac{1+r}{N}+\frac{G}{N}\,\frac1W .
\end{equation}
A plot of the inverse signal against inverse pulse energy is therefore a straight line. Its intercept gives the fully saturated signal.

\subsection*{5. From density to fluorescence signal}

The detection gate opens when the pulse ends. Then $W=0$ and $n_2$ decays as $e^{-G(t-\tau)}$. The number of photons emitted per volume is
\begin{equation}
F=\int_\tau^\infty A\,n_2(\tau)\,e^{-G(t-\tau)}\,dt=\frac AG\,n_2(\tau).
\end{equation}
The factor $A/G$ contains neither laser power nor detuning. If the detector collects a fixed fraction of $F$, the signal has the same dependence on power and detuning as $n_2(\tau)$. This justifies reading the shape of $n_2$ directly from the signal.

The factor $A/G$ does depend on quenching. Saturation removes quenching from $n_2(\tau)$, but it remains in the photon yield $F$ of this gate.

\subsection*{6. Power broadening}

Now tune the laser at fixed power. Insert $W=W_0/(1+x^2)$ into the steady state and multiply numerator and denominator by $1+x^2$:
\begin{equation}
\frac{n_2}{N}=\frac{W_0}{W_0(1+r)+G(1+x^2)} .
\end{equation}
Divide both by $G$ and define the saturation parameter at line centre:
\begin{equation}
\frac{n_2}{N}=\frac{W_0/G}{1+S_0+x^2},\qquad
S_0=\frac{W_0(1+g_1/g_2)}{G}.
\end{equation}
The maximum lies at $x=0$ and equals $(W_0/G)/(1+S_0)$. Half of the maximum is reached where the denominator has doubled:
\begin{equation}
1+S_0+x^2=2(1+S_0)\quad\Longrightarrow\quad x=\pm\sqrt{1+S_0}.
\end{equation}
With $\delta=x\Delta/2$, the two half-maximum points are separated by
\begin{equation}
\boxed{\;\Delta_S=\Delta\sqrt{1+S_0}\;}
\end{equation}
The denominator is a constant plus $x^2$, so the broadened profile is again Lorentzian.

\paragraph{Where the broadening comes from.} Compare the signal with the unsaturated form $(W_0/G)/(1+x^2)$. The ratio is
\begin{equation}
\frac{1+x^2}{1+S_0+x^2}=\frac{1}{1+S(\delta)},\qquad S(\delta)=\frac{S_0}{1+x^2}.
\end{equation}
At the centre it is $1/(1+S_0)$. Far in the wings, where $x^2\gg S_0$, it tends to 1. Saturation lowers the centre more than the wings, and the points of half maximum move outward.

\paragraph{Integrated signal.} Use $d\delta=(\Delta/2)\,dx$ and $\int_{-\infty}^{\infty}dx/(a^2+x^2)=\pi/a$ with $a=\sqrt{1+S_0}$:
\begin{equation}
\int_{-\infty}^{\infty}\frac{n_2}{N}\,d\delta
=\frac{W_0}{G}\,\frac{\pi\Delta}{2\sqrt{1+S_0}} .
\end{equation}
Saturation reduces the area by $1/\sqrt{1+S_0}$, and the peak by $1/(1+S_0)$. At large $S_0$ the peak approaches a constant, while the area grows as the square root of laser power. A scan over the line is thus less reduced by saturation than a reading at line centre.

\paragraph{Saturation energy.} Insert $W_0$ and $\sigma_I$ into $S_0$:
\begin{equation}
S_0=\left(1+\frac{g_2}{g_1}\right)\frac AG\,\frac{\lambda^2\Phi}{4\pi^2\Delta}.
\end{equation}
Here $(1+r)/r=1+g_2/g_1$ was used. With $s$, $\tau$ and $\Delta$ fixed, $S_0=E/E_s$, where $E_s$ is the pulse energy for $S_0=1$. The squared width is linear in pulse energy:
\begin{equation}
\Delta_S^2=\Delta^2\left(1+\frac{E}{E_s}\right).
\end{equation}
Let two scans at energies $E_a\neq E_b$ give widths $\Delta_{Sa}$ and $\Delta_{Sb}$. The slope of the line is
\begin{equation}
\frac{\Delta^2}{E_s}=\frac{\Delta_{Sb}^2-\Delta_{Sa}^2}{E_b-E_a},
\end{equation}
and its intercept is
\begin{equation}
\Delta^2=\frac{E_b\Delta_{Sa}^2-E_a\Delta_{Sb}^2}{E_b-E_a}.
\end{equation}
Intercept divided by slope gives
\begin{equation}
E_s=\frac{E_b\Delta_{Sa}^2-E_a\Delta_{Sb}^2}{\Delta_{Sb}^2-\Delta_{Sa}^2}.
\end{equation}
The saturation parameter of each scan then follows without knowledge of $A$, $Q$ or the detector efficiency.

\subsection*{7. Thermal motion}

Let the molecules have a Maxwell distribution of velocity at temperature $T_g$, and let each keep its velocity component $v$ along the beam during the pulse. To first order in $v/c$, the resonance frequency seen in the laboratory shifts by $v/\lambda$. Each velocity class is a closed two-level system with detuning $\delta-v/\lambda$, so the preceding result applies class by class.

Set $v=uz$ with $u=\sqrt{2k_BT_g/m}$. The fraction of molecules in $dz$ is $\pi^{-1/2}e^{-z^2}dz$. Define
\begin{equation}
y=\frac{2\delta}{\Delta_S},\qquad b=\frac{2u}{\lambda\Delta_S}.
\end{equation}
For molecules at rest the signal is proportional to $1/(1+y^2)$. Motion multiplies it by
\begin{equation}
M(y)=(1+y^2)\int_{-\infty}^{\infty}\frac{e^{-z^2}}{\sqrt\pi}\,
\frac{dz}{1+(y-bz)^2}.
\end{equation}
For $b\to0$ the integral tends to $1/(1+y^2)$ and $M\to1$. The values $M(0)$ and $M(1)$ measure the effect at the centre and at the half-maximum points.

\subsection*{8. Illustration: CF radicals in a fluorocarbon etch plasma}

One rotational line of CF is represented by a closed two-level model. The results below belong to this model.

Assumed model parameters:
\begin{itemize}
\item wavelength $\lambda$: 230 nm;
\item spontaneous emission rate $A$: 4 × 10⁷ s$^{-1}$;
\item quenching rate $Q$: 10⁶ s$^{-1}$;
\item degeneracies $g_1$ and $g_2$: 12 and 14;
\item absorption width $\Delta_a$: 0.01 GHz;
\item gas temperature $T_g$: 400 K;
\item density $N$ of CF in the two levels: 10¹⁰ cm$^{-3}$.
\end{itemize}
Given conditions:
\begin{itemize}
\item laser width $\Delta_L$: 40 GHz;
\item pulse energy $E$: 0.4 mJ, pulse duration $\tau$: 200 ns;
\item beam area $s$: 1 cm$^2$;
\item mass of CF: 31 amu.
\end{itemize}

\paragraph{Pumping.} The total loss rate $G$ is 4.10 × 10⁷ s$^{-1}$. The photon flux $\Phi$ is 2.32 × 10²¹ cm$^{-2}$\,s$^{-1}$. The integrated cross section $\sigma_I$ is 9.82 × 10⁻⁴ cm$^2$\,s$^{-1}$. With the total width $\Delta$ of 40.0 GHz, the peak pumping rate $W_0$ is 3.62 × 10⁷ s$^{-1}$.

\paragraph{Saturation.} The saturation parameter $S_0$ is 1.64, and the saturation energy $E_s$ is 0.244 mJ. At line centre the upper-state fraction $n_2/N$ is 0.334; its limit at high power is 0.538. The upper-state density is 3.34 × 10⁹ cm$^{-3}$, and the gate after the pulse contains 3.26 × 10⁹ emitted photons per cm$^3$. If this reading were interpreted with the linear law $n_2=NW_0/G$, the inferred density would be 0.379 of the true one.

\paragraph{Width.} The factor $\sqrt{1+S_0}$ is 1.62. The signal therefore has a width $\Delta_S$ of 65.0 GHz.

\paragraph{Check of the premises.}
\begin{itemize}
\item Steady state: the largest relative shortfall $e^{-G\tau}$ is 2.7 × 10⁻⁴.
\item Rate equations: the population rate $K$ at line centre, divided by the spectral half width $\pi\Delta$ in angular frequency, is 8.6 × 10⁻⁴.
\item Narrow spectra: $\Delta/\nu_0$ is 3.1 × 10⁻⁵.
\item Thermal motion: $M(0)$ is 0.9981 and $M(1)$ is 1.001. Both differ from 1 by less than one per cent.
\end{itemize}